# Vacuum potential step of a bilayer with an out-of-plane dipole: a numerical check

```python
# Result under test: a neutral sheet with total out-of-plane dipole per area P
# (C/m), free of external field, has the vacuum potential step dV = P/eps0.
# V is higher on the side to which P points. z is the height above mid-plane.
# Also sized: finite domains, point-dipole corrugation, mobile and thermal carriers.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

eps0, e, kB = const.epsilon_0, const.e, const.k
nm = 1e-9
P = 0.5e-12                 # total dipole density, C/m
lattice = 0.32 * nm         # hexagonal lattice constant
spacing = 0.6 * nm          # distance between layer centres
gap_eV, mass, eps_r, T = 1.3, 0.5, 6.0, 300.0
degeneracy = 4              # spin times valley
kT = kB * T
step = P / eps0
cell_area = np.sqrt(3) / 2 * lattice**2
cell_dipole = P * cell_area
transfer = cell_dipole / (e * spacing)   # electrons per cell


# ---- Poisson equation by finite differences, for given charge profiles ----
z = np.linspace(-3 * nm, 3 * nm, 6001)
dz = z[1] - z[0]


def gaussian(centre, width):
    return np.exp(-0.5 * ((z - centre) / width)**2) / (width * np.sqrt(2 * np.pi))


def solve_poisson(rho):
    """V = 0 at the lower end, zero field at the upper end."""
    size = len(z)
    band = np.zeros((3, size))
    band[0, 2:] = 1.0
    band[1, :] = -2.0
    band[2, :-2] = 1.0
    rhs = -rho * dz**2 / eps0
    band[1, 0], rhs[0] = 1.0, 0.0
    band[1, -1], band[2, -2], rhs[-1] = 1.0, -1.0, 0.0
    return solve_banded((1, 1), band, rhs)


# Profile A: equal ions in both layers, slightly unequal electron clouds.
sheet = e / cell_area
rho_a = sheet * (gaussian(-spacing / 2, 0.05 * nm) + gaussian(spacing / 2, 0.05 * nm)
                 - (1 + transfer) * gaussian(-spacing / 2, 0.10 * nm)
                 - (1 - transfer) * gaussian(spacing / 2, 0.10 * nm))
# Profile B: three unequal lumps with the same dipole density.
charges = np.array([2.0, -3.0, 1.0])
centres = np.array([-0.5, 0.1, 0.6]) * nm
widths = np.array([0.06, 0.12, 0.08]) * nm
scale = P / np.dot(charges, centres)
rho_b = scale * sum(q * gaussian(c, w) for q, c, w in zip(charges, centres, widths))
poisson_steps = []
for rho, sign in ((rho_a, 1), (rho_b, 1), (rho_a[::-1], -1)):
    V = solve_poisson(rho)
    assert abs(V[-1] - V[0] - sign * step) < 1e-5 * step
    assert abs(V[5000] - V[-1]) < 1e-5 * step    # flat above the bilayer
    assert abs(V[1000] - V[0]) < 1e-5 * step     # flat below the bilayer
    poisson_steps.append(V[-1] - V[0])

# ---- Dielectric slab: the total dipole, not the free one, sets the step ----
free_dipole = eps_r * P
sigma = free_dipole / spacing
eps_profile = 1 + (eps_r - 1) * 0.5 * (1 + np.tanh((0.6 * nm - abs(z)) / (0.05 * nm)))
root2w = np.sqrt(2) * 0.05 * nm
displacement = -0.5 * sigma * (erf((z + spacing / 2) / root2w)
                               - erf((z - spacing / 2) / root2w))
field = displacement / (eps0 * eps_profile)
slab_step = -trapezoid(field, z)
induced_dipole = trapezoid((eps_profile - 1) * eps0 * field, z)
total_dipole = free_dipole + induced_dipole
assert abs(slab_step - total_dipole / eps0) < 1e-5 * step
assert abs(total_dipole - free_dipole / eps_r) < 5e-3 * P

# ---- Direct sums over a hexagonal lattice of point dipoles ----
index = np.arange(-760, 761)
i, j = np.meshgrid(index, index)
site_x = lattice * (i + 0.5 * j)
site_y = lattice * np.sqrt(3) / 2 * j


def lattice_sum(height, x0, y0, flip_radius=None, outer=150 * nm):
    """Potential above the sheet in units of P/(2 eps0)."""
    r2 = (site_x - x0)**2 + (site_y - y0)**2
    r2 = r2[r2 < outer**2]
    direction = np.ones_like(r2)
    if flip_radius is not None:
        direction[r2 > flip_radius**2] = -1.0
    return np.sum(direction * cell_area * height
                  / (2 * np.pi * (r2 + height**2)**1.5))


def edge_loss(height, radius):
    return height / np.hypot(height, radius)


h = 1 * nm
island = lattice_sum(h, 0, 0)
assert abs(island - (1 - edge_loss(h, 150 * nm))) < 5e-5
embedded = lattice_sum(h, 0, 0, flip_radius=60 * nm)
expected = 1 - 2 * edge_loss(h, 60 * nm) + edge_loss(h, 150 * nm)
assert abs(embedded - expected) < 5e-5
# Corrugation: above a site minus above a hollow, first reciprocal-lattice star.
# Point dipoles at mid-plane only: the charges of real ions can give far more.
G = 4 * np.pi / (np.sqrt(3) * lattice)
h_low = 0.3 * nm
hollow = (lattice / 2, lattice / (2 * np.sqrt(3)))
corrugation = lattice_sum(h_low, 0, 0) - lattice_sum(h_low, *hollow)
assert abs(corrugation / (9 * np.exp(-G * h_low)) - 1) < 0.01
corrugation_1nm = 0.5 * step * 9 * np.exp(-G * h)

# ---- Mobile electrons shared by two layers, donors shared equally ----
N_band = degeneracy * mass * const.m_e * kT / (2 * np.pi * const.hbar**2)


def polarised_fraction(potential, density):
    """(n_high - n_low)/n for a given interlayer potential difference."""
    u = e * potential / (2 * kT)
    filling = np.expm1(density / N_band)
    x = filling / (np.cosh(u) + np.sqrt(np.cosh(u)**2 + filling))
    high, low = np.log1p(x * np.exp(u)), np.log1p(x * np.exp(-u))
    return (high - low) / (high + low)


def doped_step(density):
    back = e * density * spacing / (2 * eps0 * eps_r)
    return brentq(lambda v: v - step + back * polarised_fraction(v, density),
                  0, step, xtol=1e-14)


def free_energy(fraction, density):
    """Per electron in units of kT, from integrated chemical potentials."""
    total = 0.0
    for part in (1 + fraction, 1 - fraction):
        top = density * part / (2 * N_band)
        total += quad(lambda t: np.log(np.expm1(t)), 0, top)[0] * N_band / density
    charging = e**2 * spacing * density * fraction**2 / (8 * eps0 * eps_r * kT)
    return total - fraction * e * step / (2 * kT) + charging


dopings = (1e15, 1e16)      # per m^2
doped_steps = []
for density in dopings:
    v = doped_step(density)
    best = minimize_scalar(free_energy, bounds=(0.0, 0.999), args=(density,),
                           method='bounded', options={'xatol': 1e-7})
    assert abs(best.x - polarised_fraction(v, density)) < 1e-3
    doped_steps.append(v)

# ---- Thermal carriers: electrons in one layer, holes in the other ----
half_gap = (gap_eV - step) * e / (2 * kT)
thermal = N_band * np.exp(-half_gap)
occupation = quad(lambda t: 1 / (1 + np.exp(t + half_gap)), 0, 40,
                  epsabs=0, epsrel=1e-9)[0]
assert abs(thermal / (N_band * occupation) - 1) < 1e-6

# ---- Worked example ----
R_domain, h_probe = 500 * nm, 10 * nm
loss = edge_loss(h_probe, R_domain)
print(f"dipole density P                      {P*1e12:.3f} pC/m")
print(f"vacuum permittivity                   {eps0*1e12:.4f} pF/m")
print(f"potential step P/eps0                 {step*1e3:.2f} mV")
print(f"electron energy change, upper - lower {-step*1e3:.2f} meV")
print(f"change of step on switching           {2*step*1e3:.2f} mV")
print(f"Poisson step, profile A               {poisson_steps[0]*1e3:.3f} mV")
print(f"Poisson step, profile B               {poisson_steps[1]*1e3:.3f} mV")
print(f"Poisson step, reversed profile A      {poisson_steps[2]*1e3:.3f} mV")
print(f"lattice constant                      {lattice/nm:.2f} nm")
print(f"layer spacing                         {spacing/nm:.2f} nm")
print(f"cell area                             {cell_area/nm**2:.4f} nm^2")
print(f"dipole per cell                       {cell_dipole/(e*nm):.3e} e nm")
print(f"equivalent transfer per cell          {transfer:.2e} electrons")
print(f"field scale, step over spacing        {step/spacing*1e-8:.3f} MV/cm")
print(f"slab model: relative permittivity     {eps_r:.1f}")
print(f"slab model: free dipole density       {free_dipole*1e12:.3f} pC/m")
print(f"slab model: induced dipole density    {induced_dipole*1e12:.3f} pC/m")
print(f"slab model: total dipole density      {total_dipole*1e12:.3f} pC/m")
print(f"slab model: actual step               {slab_step*1e3:.2f} mV")
print(f"slab model: wrong step from free part {free_dipole/eps0*1e3:.1f} mV")
print(f"wrong step if P is screened again     {step/eps_r*1e3:.2f} mV")
print(f"domain radius                         {R_domain/nm:.0f} nm")
print(f"probe height on each side             {h_probe/nm:.0f} nm")
print(f"edge loss c                           {100*loss:.2f} %")
print(f"step, isolated island                 {step*(1-loss)*1e3:.2f} mV")
print(f"step, opposite surroundings           {step*(1-2*loss)*1e3:.2f} mV")
print(f"point-dipole corrugation at 1 nm      {corrugation_1nm*1e3:.1e} mV")
print(f"temperature                           {T:.0f} K")
print(f"thermal energy kT                     {kT/e*1e3:.2f} meV")
print(f"effective mass                        {mass:.2f} electron masses")
print(f"spin-valley degeneracy                {degeneracy:d}")
print(f"band density N per layer              {N_band*1e-4:.2e} cm^-2")
for density, v in zip(dopings, doped_steps):
    label = f"step at doping {density*1e-4:.0e} cm^-2"
    print(f"{label:<38}{v*1e3:.2f} mV")
    print(f"  reduction by mobile electrons       {100*(1-v/step):.1f} %")
print(f"gap before interlayer offset          {gap_eV:.2f} eV")
print(f"step energy over gap                  {100*step/gap_eV:.1f} %")
print(f"thermal electrons, upper layer        {thermal*1e-4:.1e} cm^-2")
print("checks complete")
```

Running it gives:

```
dipole density P                      0.500 pC/m
vacuum permittivity                   8.8542 pF/m
potential step P/eps0                 56.47 mV
electron energy change, upper - lower -56.47 meV
change of step on switching           112.94 mV
Poisson step, profile A               56.470 mV
Poisson step, profile B               56.470 mV
Poisson step, reversed profile A      -56.470 mV
lattice constant                      0.32 nm
layer spacing                         0.60 nm
cell area                             0.0887 nm^2
dipole per cell                       2.768e-04 e nm
equivalent transfer per cell          4.61e-04 electrons
field scale, step over spacing        0.941 MV/cm
slab model: relative permittivity     6.0
slab model: free dipole density       3.000 pC/m
slab model: induced dipole density    -2.500 pC/m
slab model: total dipole density      0.500 pC/m
slab model: actual step               56.47 mV
slab model: wrong step from free part 338.8 mV
wrong step if P is screened again     9.41 mV
domain radius                         500 nm
probe height on each side             10 nm
edge loss c                           2.00 %
step, isolated island                 55.34 mV
step, opposite surroundings           54.21 mV
point-dipole corrugation at 1 nm      3.6e-08 mV
temperature                           300 K
thermal energy kT                     25.85 meV
effective mass                        0.50 electron masses
spin-valley degeneracy                4
band density N per layer              1.08e+13 cm^-2
step at doping 1e+11 cm^-2            55.75 mV
  reduction by mobile electrons       1.3 %
step at doping 1e+12 cm^-2            49.79 mV
  reduction by mobile electrons       11.8 %
gap before interlayer offset          1.30 eV
step energy over gap                  4.3 %
thermal electrons, upper layer        3.9e+02 cm^-2
checks complete
```
